# Source polarisation in rotating-polariser and rotating-analyser ellipsometers: test program

```python
"""
Result under test: linear source polarisation w = u + i v (normalised Stokes
parameters) turns the rotating-polariser signal 1 + Re(z e^{-2iP}) into
  [1 + Re(w e^{-2iP})] [1 + Re(z e^{-2iP})],
with mean K = 1 + Re(w* z)/2, normalised second harmonic (z + w)/K and fourth
harmonic w z/(2K).  A rotating analyser behind a fixed ideal polariser sees
only a constant factor, so its normalised harmonics do not depend on w.
rho = r_p/r_s = tan(psi) exp(i Delta); azimuths from the plane of incidence;
complex index n - i k; z holds the sample information (alpha + i beta).
"""
import numpy as np

DEG = np.pi / 180
rng = np.random.default_rng(7)
TURN = 2 * np.pi * np.arange(32) / 32


# ---------- simulation from the definition: coherency and Jones matrices ----
def polariser(azimuth, leak=0.0):
    e = np.array([np.cos(azimuth), np.sin(azimuth)])
    f = np.array([-np.sin(azimuth), np.cos(azimuth)])
    return np.outer(e, e) + np.sqrt(leak) * np.outer(f, f)


def coherency(w, circ=0.0):
    return 0.5 * np.array([[1 + w.real, w.imag - 1j * circ],
                           [w.imag + 1j * circ, 1 - w.real]])


def intensity(pol, ana, rho, w, circ=0.0, leak=0.0, det=0j):
    jones = polariser(ana) @ np.diag([rho, 1]) @ polariser(pol, leak)
    out = jones @ coherency(w, circ) @ jones.conj().T
    response = np.array([[1 + det.real, det.imag], [det.imag, 1 - det.real]])
    return np.trace(response @ out).real


def rpe(rho, fixed, w, **kw):
    return np.array([intensity(x, fixed, rho, w, **kw) for x in TURN])


def rae(rho, fixed, w, **kw):
    return np.array([intensity(fixed, x, rho, w, **kw) for x in TURN])


def harmonic(signal, order):
    return 2 * np.mean(signal * np.exp(1j * order * TURN)) / np.mean(signal)


# ---------- derived formulas -------------------------------------------------
def z_of(rho, fixed):
    t, a = abs(rho), np.tan(fixed)
    return (t**2 - a**2 + 2j * a * rho.real) / (t**2 + a**2)


def biased(z, w):
    mean = 1 + 0.5 * (np.conj(w) * z).real
    return (z + w) / mean, 0.5 * w * z / mean


def invert(z, fixed):
    """psi and Delta in radians from the normalised second harmonic."""
    a = np.tan(fixed)
    psi = np.arctan(abs(a) * np.sqrt((1 + z.real) / (1 - z.real)))
    cos_delta = np.sign(a) * z.imag / np.sqrt(1 - z.real**2)
    assert abs(cos_delta) <= 1 + 1e-9
    return np.array([psi, np.arccos(np.clip(cos_delta, -1, 1))])


def linear_error(rho, fixed, w):
    """First-order errors of psi and Delta (radians), for tan(fixed) > 0."""
    z = z_of(rho, fixed)
    dz = w - 0.5 * z * (np.conj(w) * z).real
    psi, delta = np.arctan(abs(rho)), abs(np.angle(rho))
    q = 1 - z.real**2
    dpsi = 0.5 * np.sin(2 * psi) * dz.real / q
    dcos = dz.imag / np.sqrt(q) + z.real * z.imag * dz.real / q**1.5
    return np.array([dpsi, -dcos / np.sin(delta)])


def recover(c2, c4):
    """Sample term z (larger root) and source term w (smaller), if |w| < |z|."""
    mean = 1.0
    for _ in range(100):
        small, large = sorted(np.roots([1, -mean * c2, 2 * mean * c4]), key=abs)
        mean = 1 + 0.5 * (np.conj(small) * large).real
    return large, small


# ---------- tests on random samples and sources ------------------------------
recovered = 0
for _ in range(150):
    rho = np.tan(rng.uniform(5, 80) * DEG) * np.exp(1j * rng.uniform(0, np.pi))
    fixed = rng.choice([-1, 1]) * rng.uniform(15, 75) * DEG
    w = rng.uniform(0.01, 0.8) * np.exp(2j * np.pi * rng.uniform())
    circ = rng.uniform(-0.5, 0.5)
    z = z_of(rho, fixed)
    s = rpe(rho, fixed, w, circ=circ)
    c2, c4 = biased(z, w)
    assert abs(harmonic(s, 2) - c2) < 1e-11
    assert abs(harmonic(s, 4) - c4) < 1e-11
    assert max(abs(harmonic(s, m)) for m in (1, 3, 5, 6, 8)) < 1e-11
    r = rae(rho, fixed, w, circ=circ)
    assert abs(harmonic(r, 2) - z) < 1e-11 and abs(harmonic(r, 4)) < 1e-11
    true = np.array([np.arctan(abs(rho)), np.angle(rho)])
    assert np.allclose(np.cos(invert(harmonic(r, 2), fixed)), np.cos(true),
                       atol=1e-8)
    # dual fault: polarisation-sensitive detector, unpolarised source
    r = rae(rho, fixed, 0j, det=w)
    assert abs(harmonic(r, 2) - c2) < 1e-11
    assert abs(harmonic(r, 4) - c4) < 1e-11
    s = rpe(rho, fixed, 0j, det=w)
    assert abs(harmonic(s, 2) - z) < 1e-11 and abs(harmonic(s, 4)) < 1e-11
    # weak source polarisation is recovered from the two harmonics
    if abs(z) > 0.4:
        weak = 0.15 * w / abs(w)
        s = rpe(rho, fixed, weak)
        z_rec, w_rec = recover(harmonic(s, 2), harmonic(s, 4))
        assert abs(z_rec - z) < 1e-8 and abs(w_rec - weak) < 1e-8
        recovered += 1
assert recovered > 20

# bias without a fourth harmonic when the sample term vanishes
fixed = 30 * DEG
s = rpe(1j * np.tan(fixed), fixed, 0.05 + 0.02j)
assert abs(harmonic(s, 4)) < 1e-12
assert abs(harmonic(s, 2) - (0.05 + 0.02j)) < 1e-12

# exchanging sample term and source term leaves the signal shape unchanged
shapes = []
for zz, ww in ((0.6 + 0.3j, -0.2 + 0.1j), (-0.2 + 0.1j, 0.6 + 0.3j)):
    psi_x, delta_x = invert(zz, fixed)
    s = rpe(np.tan(psi_x) * np.exp(1j * delta_x), fixed, ww)
    shapes.append(s / s.mean())
assert np.allclose(shapes[0], shapes[1], atol=1e-12)


# ---------- reflection from layered films ------------------------------------
def rho_stack(indices, thick, angle, wavelength):
    """Airy recursion; indices from ambient to substrate, n - i k."""
    n = np.array(indices, complex)
    c = np.sqrt(1 - (n[0] * np.sin(angle) / n)**2)
    result = []
    for pol in "ps":
        total = 0j
        for j in range(len(n) - 2, -1, -1):
            if pol == "p":
                x, y = n[j + 1] * c[j], n[j] * c[j + 1]
            else:
                x, y = n[j] * c[j], n[j + 1] * c[j + 1]
            face = (x - y) / (x + y)
            if j == len(n) - 2:
                total = face
            else:
                ph = np.exp(-4j * np.pi * thick[j] * n[j + 1] * c[j + 1]
                            / wavelength)
                total = (face + total * ph) / (1 + face * total * ph)
        result.append(total)
    return result[0] / result[1]


def rho_matrix(indices, thick, angle, wavelength):
    """Independent route: characteristic matrices and admittances."""
    n = np.array(indices, complex)
    c = np.sqrt(1 - (n[0] * np.sin(angle) / n)**2)
    r = []
    for eta in (n / c, n * c):
        field = np.array([1, eta[-1]])
        for j in range(len(n) - 2, 0, -1):
            d = 2 * np.pi * n[j] * c[j] * thick[j - 1] / wavelength
            field = np.array([[np.cos(d), 1j * np.sin(d) / eta[j]],
                              [1j * eta[j] * np.sin(d), np.cos(d)]]) @ field
        y = field[1] / field[0]
        r.append((eta[0] - y) / (eta[0] + y))
    return -r[0] / r[1]   # p-field direction convention differs by a sign


def pseudo_index(psi, delta, angle):
    rho = np.tan(psi) * np.exp(1j * delta)
    eps = np.sin(angle)**2 * (1 + np.tan(angle)**2
                              * ((1 - rho) / (1 + rho))**2)
    return np.sqrt(eps)


# ---------- worked example: opaque tungsten film, rough typical constants ----
lam, phi = 633.0, 70 * DEG
N_w, n_ox, n_glass = 3.6 - 2.9j, 2.1, 1.46
d_ox, d_film = 2.0, 100.0
p, theta, fixed = 0.05, 60 * DEG, 30 * DEG
w = p * np.exp(2j * theta)
rho = rho_stack([1, N_w], [], phi, lam)
rho_ox = rho_stack([1, n_ox, N_w], [d_ox], phi, lam)
rho_thin = rho_stack([1, N_w, n_glass], [d_film], phi, lam)
assert abs(rho - rho_matrix([1, N_w], [], phi, lam)) < 1e-12
assert abs(rho_ox - rho_matrix([1, n_ox, N_w], [d_ox], phi, lam)) < 1e-12
assert abs(rho_thin - rho_matrix([1, N_w, n_glass], [d_film], phi, lam)) < 1e-9


def angles(r):
    assert 0 < np.angle(r) < np.pi
    return np.array([np.arctan(abs(r)), np.angle(r)])


true = angles(rho)
assert abs(pseudo_index(*true, phi) - N_w) < 1e-10
z = z_of(rho, fixed)
sig = rpe(rho, fixed, w)
c2, c4 = harmonic(sig, 2), harmonic(sig, 4)
seen = invert(c2, fixed)
N_seen = pseudo_index(*seen, phi)
lin = linear_error(rho, fixed, w)
z_rec, w_rec = recover(c2, c4)
fixed_up = invert(z_rec, fixed)
assert np.allclose(fixed_up, true, atol=1e-8)

# the remainder of the first-order error formula must fall as p squared
rest = []
for small_p in (0.004, 0.002):
    ws = small_p * np.exp(2j * theta)
    got = invert(harmonic(rpe(rho, fixed, ws), 2), fixed) - true
    rest.append(np.linalg.norm(got - linear_error(rho, fixed, ws)))
assert 3.7 < rest[0] / rest[1] < 4.3

# worst source azimuth, per unit polarisation
scan = np.array([linear_error(rho, fixed, np.exp(2j * x * DEG))
                 for x in range(180)])
worst = np.max(np.abs(scan), axis=0)
p_allowed = 0.01 * DEG / worst[1]

# rotating analyser: same source, and source turned by 90 degrees
sig_a, sig_b = rae(rho, fixed, w), rae(rho, fixed, -w)
sig_0 = rae(rho, fixed, 0j)
ra = invert(harmonic(sig_a, 2), fixed)
gain_a, gain_b = sig_a.mean() / sig_0.mean(), sig_b.mean() / sig_0.mean()
assert abs(gain_a - 1 - p * np.cos(2 * (theta - fixed))) < 1e-12
assert np.allclose(sig_a / gain_a, sig_b / gain_b, atol=1e-12)

# coherent leakage of the fixed polariser
leak = 1e-5
J = polariser(fixed, leak) @ coherency(w) @ polariser(fixed, leak).T
azimuth = 0.5 * np.arctan2(2 * J[0, 1].real, (J[0, 0] - J[1, 1]).real)
turn = azimuth - fixed
turn_formula = (np.sqrt(leak) * p * np.sin(2 * (theta - fixed))
                / (1 + p * np.cos(2 * (theta - fixed))))
assert abs(turn / turn_formula - 1) < 1e-3
leaky = rae(rho, fixed, w, leak=leak)
assert abs(harmonic(leaky, 4)) < 1e-12
shift_leak = (invert(harmonic(leaky, 2), fixed)
              - invert(harmonic(rae(rho, fixed, 0j, leak=leak), 2), fixed))

# detector polarisation sensitivity and detector nonlinearity in the RAE
sens = 0.01
sig_d = rae(rho, fixed, w, det=sens * np.exp(2j * theta))
shift_det = invert(harmonic(sig_d, 2), fixed) - true
kappa = 0.01
unit = sig_0 / sig_0.mean()
c4_nl = harmonic(unit + kappa * unit**2, 4)
assert abs(c4_nl - 0.5 * kappa * z**2
           / (1 + kappa * (1 + 0.5 * abs(z)**2))) < 1e-12

shift_ox = angles(rho_ox) - true
shift_thin = angles(rho_thin) - true
shift_phi = angles(rho_stack([1, N_w], [], phi + 0.1 * DEG, lam)) - true


def show(label, pair, digits=3):
    a, b = np.array(pair) / DEG
    print(f"{label}: psi {a:.{digits}f} deg, Delta {b:.{digits}f} deg")


print(f"Wavelength {lam:.0f} nm, incidence {phi/DEG:.0f} deg")
print(f"Tungsten index (rough): n {N_w.real:.1f}, k {-N_w.imag:.1f}")
print(f"Source polarisation p {p:.2f} at {theta/DEG:.0f} deg")
print(f"Source terms: u {w.real:.4f}, v {w.imag:.4f}")
print(f"Fixed element azimuth {fixed/DEG:.0f} deg")
show("True", true)
print(f"True alpha {z.real:.5f}, beta {z.imag:.5f}, |z| {abs(z):.5f}")
print(f"RPE mean factor K {1 + 0.5*(np.conj(w)*z).real:.5f}")
print(f"RPE apparent alpha {c2.real:.5f}, beta {c2.imag:.5f}")
print(f"RPE 4th harmonic: cos {c4.real:.5f}, sin {c4.imag:.5f}")
print(f"RPE 4th harmonic amplitude / mean {abs(c4):.5f}")
show("RPE apparent", seen)
show("RPE error", seen - true)
show("RPE error, first-order formula", lin)
print(f"RPE apparent n {N_seen.real:.3f}, k {-N_seen.imag:.3f}")
print(f"Recovered source: u {w_rec.real:.4f}, v {w_rec.imag:.4f}")
show("RPE corrected", fixed_up)
show("Worst-azimuth error size per 0.01 of p", 0.01 * worst)
print(f"p allowed for 0.01 deg in Delta, worst azimuth {p_allowed:.2e}")
show("RAE result, same source", ra)
print(f"RAE throughput factor: source {theta/DEG:.0f} deg {gain_a:.4f}")
print(f"RAE throughput factor: source turned 90 deg {gain_b:.4f}")
print(f"RAE 4th harmonic below 1e-12: {abs(harmonic(sig_a, 4)) < 1e-12}")
print("Neglected effects (shifts):")
show(f"Oxide {d_ox:.0f} nm, index {n_ox} (rough)", shift_ox)
print(f"Film {d_film:.0f} nm on glass, index {n_glass}:")
show("  finite thickness", shift_thin, 5)
show("Incidence angle +0.1 deg", shift_phi)
print(f"Polariser intensity leakage {leak:.0e}:")
print(f"  azimuth turn {turn/DEG:.5f} deg, formula {turn_formula/DEG:.5f} deg")
show("  RAE shift due to source polarisation", shift_leak, 5)
show(f"RAE shift, detector sensitivity {sens:.2f}", shift_det)
print(f"RAE 4th harmonic, that detector {abs(harmonic(sig_d, 4)):.5f}")
print(f"RAE 4th harmonic, nonlinearity {kappa:.2f}: {abs(c4_nl):.5f}")
print("OK")
```

Output:

```
Wavelength 633 nm, incidence 70 deg
Tungsten index (rough): n 3.6, k 2.9
Source polarisation p 0.05 at 60 deg
Source terms: u -0.0250, v 0.0433
Fixed element azimuth 30 deg
True: psi 24.601 deg, Delta 133.551 deg
True alpha -0.22784, beta -0.67088, |z| 0.70851
RPE mean factor K 0.98832
RPE apparent alpha -0.25582, beta -0.63499
RPE 4th harmonic: cos 0.01758, sin 0.00349
RPE 4th harmonic amplitude / mean 0.01792
RPE apparent: psi 23.962 deg, Delta 131.060 deg
RPE error: psi -0.638 deg, Delta -2.491 deg
RPE error, first-order formula: psi -0.633 deg, Delta -2.518 deg
RPE apparent n 3.454, k 2.756
Recovered source: u -0.0250, v 0.0433
RPE corrected: psi 24.601 deg, Delta 133.551 deg
Worst-azimuth error size per 0.01 of p: psi 0.223 deg, Delta 0.623 deg
p allowed for 0.01 deg in Delta, worst azimuth 1.61e-04
RAE result, same source: psi 24.601 deg, Delta 133.551 deg
RAE throughput factor: source 60 deg 1.0250
RAE throughput factor: source turned 90 deg 0.9750
RAE 4th harmonic below 1e-12: True
Neglected effects (shifts):
Oxide 2 nm, index 2.1 (rough): psi 0.346 deg, Delta -4.391 deg
Film 100 nm on glass, index 1.46:
  finite thickness: psi -0.07006 deg, Delta 0.03313 deg
Incidence angle +0.1 deg: psi -0.078 deg, Delta -0.336 deg
Polariser intensity leakage 1e-05:
  azimuth turn 0.00765 deg, formula 0.00765 deg
  RAE shift due to source polarisation: psi -0.00667 deg, Delta 0.00007 deg
RAE shift, detector sensitivity 0.01: psi -0.127 deg, Delta -0.502 deg
RAE 4th harmonic, that detector 0.00355
RAE 4th harmonic, nonlinearity 0.01: 0.00248
OK
```
